# Interface-state density from the fall-time derivative of charge-pumping current: a program that tests the result

```python
# Result under test: at fixed rise time, frequency, gate levels and temperature,
#   D(E_em) = -(dI/d ln t_fall) / (q f A kT),  E_em = -kT ln(c n_i t_em),
# where I is charge-pumping current, D interface-state density, f frequency,
# A gate area, c = cross-section * thermal speed, t_em emission time.
# Energies are in eV from midgap; lengths in cm and times in s inside the code.
# A moving-window factor R corrects the result for a real gate ramp.
# The independent road is a periodic solution of the trap rate equation.
import numpy as np
from scipy import constants as const
from scipy.integrate import trapezoid

q = const.e
temperature = 300.0
kT = const.k * temperature / q
gamma = np.euler_gamma

# Rough typical silicon / thermal-oxide parameters
n_i, doping = 1.0e10, 3.0e17
sigma, v_th = 1.0e-15, 1.0e7
c = sigma * v_th
t_ox, width, length = 5.0e-7, 10.0e-4, 1.0e-4
area = width * length
eps0 = const.epsilon_0 / 100
eps_si, eps_ox = 11.7 * eps0, 3.9 * eps0
c_ox = eps_ox / t_ox
v_fb, v_high, v_low = -1.0, 1.5, -2.0
swing = v_high - v_low
freq, t_high, t_rise = 1.0e5, 4.0e-6, 1.0e-6
period = 1 / freq
d_mid = 2.0e10


def density(e):
    return d_mid * (1 + e / 0.5 + (e / 0.25)**2)


def gate_voltage(psi):
    u = np.asarray(psi) / kT
    field_sq = np.expm1(-u) + u + (n_i / doping)**2 * (np.expm1(u) - u)
    charge = np.sqrt(2 * eps_si * q * doping * kT * np.maximum(field_sq, 0))
    return v_fb + psi + np.sign(u) * charge / c_ox


psi_table = np.linspace(-0.3, 1.2, 15001)
v_table = gate_voltage(psi_table)
assert v_table[0] < v_low and v_table[-1] > v_high
phi_b = kT * np.log(doping / n_i)
v_t = float(gate_voltage(2 * phi_b))
alpha = (v_t - v_fb) / swing


def pumped_fraction(t_fall, rise=t_rise, cycle=period, steps=1200, points=281):
    """Electrons per trap that recombine with holes in one periodic cycle."""
    e = np.linspace(-0.54, 0.54, points)
    t_low = cycle - t_high - t_fall - rise
    assert t_low > 0
    s = (np.arange(steps) + 0.5) / steps
    volts = np.concatenate(([v_high], v_high - swing * s,
                            [v_low], v_low + swing * s))
    dt = np.concatenate(([t_high], np.full(steps, t_fall / steps),
                         [t_low], np.full(steps, rise / steps)))[:, None]
    psi = np.interp(volts, v_table, psi_table)[:, None]
    cap_n = c * n_i**2 / doping * np.exp(psi / kT)
    cap_p = c * doping * np.exp(-psi / kT)
    em_n = c * n_i * np.exp(e / kT)
    em_p = c * n_i * np.exp(-e / kT)
    rate = cap_n + cap_p + em_n + em_p
    target = (cap_n + em_p) / rate
    decay = np.exp(-rate * dt)
    start = np.empty_like(rate)
    occupancy = np.full(points, 0.5)
    for turn in range(2):
        before = occupancy.copy()
        for j in range(len(volts)):
            start[j] = occupancy
            occupancy = target[j] + (occupancy - target[j]) * decay[j]
    assert np.max(abs(occupancy - before)) < 1e-6
    filled_time = target * dt + (start - target) * (1 - decay) / rate
    return e, np.sum((cap_p + em_p) * filled_time - em_p * dt, axis=0)


def current(result, frequency=freq):
    e, fraction = result
    return q * frequency * area * trapezoid(density(e) * fraction, e)


def ramp_window(t_fall):
    """Effective emission time and slope factor R from the capture edges."""
    psi_1, psi_2, d = 0.8, 0.1, 1e-5
    for _ in range(60):
        s1 = (gate_voltage(psi_1 + d) - gate_voltage(psi_1 - d)) / (2 * d)
        s2 = (gate_voltage(psi_2 + d) - gate_voltage(psi_2 - d)) / (2 * d)
        tau_1, tau_2 = kT * s1 * t_fall / swing, kT * s2 * t_fall / swing
        psi_1 = kT * np.log(doping / (c * tau_1 * n_i**2))
        psi_2 = kT * np.log(c * tau_2 * doping)
    edge = kT * (s1 + s2)
    span = gate_voltage(psi_1) - gate_voltage(psi_2) - gamma * edge
    return t_fall * span / swing, 1 - edge / span, psi_1, psi_2, s1, s2


# Ideal emission for a fixed time: quadrature and finite differences
def ideal_slope(profile, beta=0.0):
    e = np.linspace(-0.2, 0.8, 20001)
    t0, step = alpha * 1e-6, 0.01
    total = []
    for sign in (1, -1):
        x = c * n_i * t0 * np.exp(sign * step + (1 + beta) * e / kT)
        total.append(trapezoid(profile(e) * np.exp(-x), e))
    return -(total[0] - total[1]) / (2 * step)


e_ideal = -kT * np.log(c * n_i * alpha * 1e-6)
mean_ideal = e_ideal - gamma * kT
area_num = ideal_slope(lambda e: np.ones_like(e))
mean_num = ideal_slope(lambda e: e) / area_num
std_num = np.sqrt(ideal_slope(lambda e: e**2) / area_num - mean_num**2)
assert abs(area_num / kT - 1) < 1e-4
assert abs(mean_num - mean_ideal) < 1e-5
assert abs(std_num / (np.pi * kT / np.sqrt(6)) - 1) < 1e-3
beta = kT * np.log(10) / 0.2
sigma_ratio = ideal_slope(lambda e: np.ones_like(e), beta) / kT
assert abs(sigma_ratio * (1 + beta) - 1) < 1e-4

# Full trap kinetics: vary fall time alone
h = 0.1
rows = []
for t_fall in (0.3e-6, 1.0e-6, 3.0e-6):
    middle = pumped_fraction(t_fall)
    plus = pumped_fraction(t_fall * np.exp(h))
    minus = pumped_fraction(t_fall * np.exp(-h))
    e = middle[0]
    weight = (minus[1] - plus[1]) / (2 * h)
    weight_area = trapezoid(weight, e)
    center = trapezoid(weight * e, e) / weight_area
    t_eff, factor, psi_1, psi_2, s1, s2 = ramp_window(t_fall)
    e_em = -kT * np.log(c * n_i * alpha * t_fall)
    e_eff = -kT * np.log(c * n_i * t_eff)
    slope = (current(plus) - current(minus)) / (2 * h)
    d_simple = -slope / (q * freq * area * kT)
    d_corr = d_simple / factor
    e_probe = e_eff - gamma * kT
    # Edge factor is leading order in kT / window, hence the 2 percent margin
    assert abs(weight_area / kT - factor) < 0.02
    assert abs(center - e_probe) < 0.003
    assert abs(trapezoid(np.where(e < 0, weight, 0), e)) < 1e-3 * kT
    assert 0.85 < d_simple / density(e_em) < 1.0
    assert abs(d_corr / density(e_probe) - 1) < 0.03
    rows.append(dict(t=t_fall, i=current(middle), slope=slope, e=e_em,
                     probe=e_probe, center=center, simple=d_simple,
                     corr=d_corr, r=factor, rnum=weight_area / kT,
                     t_eff=t_eff, psi=(psi_1, psi_2), s=(s1, s2)))
mid = rows[1]
tf = mid['t']
assert rows[0]['i'] > rows[1]['i'] > rows[2]['i']

# Refine both grids
fine = [current(pumped_fraction(tf * np.exp(s * h), steps=2400, points=561))
        for s in (1, -1)]
fine_slope = (fine[0] - fine[1]) / (2 * h)
grid_shift = fine_slope / mid['slope'] - 1
assert abs(grid_shift) < 0.005

# Vary the wrong things: rise alone, both edges, or fall at fixed dwells
rise, both, dwell = [], [], []
for s in (1, -1):
    scale = np.exp(s * h)
    rise.append(current(pumped_fraction(tf, rise=t_rise * scale)))
    both.append(current(pumped_fraction(tf * scale, rise=t_rise * scale)))
    cycle = period + tf * (scale - 1)
    dwell.append(current(pumped_fraction(tf * scale, cycle=cycle), 1 / cycle))
rise_slope = (rise[0] - rise[1]) / (2 * h)
both_slope = (both[0] - both[1]) / (2 * h)
dwell_slope = (dwell[0] - dwell[1]) / (2 * h)
assert abs(both_slope / (mid['slope'] + rise_slope) - 1) < 0.01
expected_dwell = mid['slope'] - mid['i'] * tf * freq
assert abs(dwell_slope / expected_dwell - 1) < 0.02

# Sizes of neglected effects
psi_high = np.interp(v_high, v_table, psi_table)
psi_low = np.interp(v_low, v_table, psi_table)
field_high = (v_high - v_fb - psi_high) / t_ox
field_low = abs(v_low - v_fb - psi_low) / t_ox
barrier, tunnel_mass, attempt, mobility = 3.1, 0.5, 1e14, 300.0
x = np.linspace(0, t_ox, 2001)
height = np.maximum(barrier - field_high * x, 0)
kappa = np.sqrt(2 * tunnel_mass * const.m_e * q * height) / const.hbar / 100
transmission = np.exp(-2 * trapezoid(kappa, x))
tunnel = area * c_ox * (v_high - v_t) * attempt * transmission
transit = length**2 / (np.pi**2 * mobility * kT)
n_start = n_i**2 / doping * np.exp(mid['psi'][0] / kT)
m_dos = 1.08 * const.m_e
n_c = 2 * (m_dos * const.k * temperature
           / (2 * np.pi * const.hbar**2))**1.5 * 1e-6
trap_shift = mid['i'] / (freq * area * c_ox)
assert tunnel < 1e-3 * mid['i'] and transit < 0.01 * alpha * 0.3e-6
to_atomic = (const.physical_constants['Hartree energy in eV'][0]
             * (const.physical_constants['Bohr radius'][0] * 100)**2)

print(f"temperature {temperature:.0f} K; kT {kT:.5f} eV")
print(f"oxide {t_ox*1e7:.1f} nm; gate {width*1e4:.0f} x {length*1e4:.0f} um")
print(f"doping {doping:.1e} cm^-3; n_i {n_i:.1e} cm^-3 (rough)")
print(f"cross-section {sigma:.1e} cm^2; v_th {v_th:.1e} cm/s (rough)")
print(f"gate levels {v_high:.2f}, {v_low:.2f} V; swing {swing:.2f} V")
print(f"flat band {v_fb:.3f} V; threshold {v_t:.3f} V; alpha {alpha:.4f}")
print(f"frequency {freq/1e3:.0f} kHz; period {period*1e6:.1f} us")
print(f"high dwell {t_high*1e6:.1f} us; rise time {t_rise*1e6:.1f} us")
print(f"assumed midgap density {d_mid:.2e} cm^-2 eV^-1")
print(f"ideal weight area / kT {area_num/kT:.6f}")
print(f"ideal boundary {e_ideal:.4f} eV; weight mean {mean_num:.4f} eV")
print(f"ideal weight standard deviation {std_num:.4f} eV")
for r in rows:
    print(f"-- fall time {r['t']*1e6:.1f} us: current {r['i']*1e12:.3f} pA")
    print(f"   dI/dln(fall time) {r['slope']*1e12:.4f} pA")
    print(f"   simple boundary {r['e']:.4f} eV above midgap")
    print(f"   probe energy: formula {r['probe']:.4f}, "
          f"kinetics {r['center']:.4f} eV")
    print(f"   factor R: formula {r['r']:.4f}, kinetics {r['rnum']:.4f}")
    print(f"   D simple {r['simple']:.3e}, input at boundary "
          f"{density(r['e']):.3e} cm^-2 eV^-1")
    print(f"   D corrected {r['corr']:.3e}, input at probe "
          f"{density(r['probe']):.3e} cm^-2 eV^-1")
print("the next lines are for the 1 us fall time")
print(f"D corrected in atomic units {mid['corr']*to_atomic:.3e}")
print(f"emission time: simple {alpha*tf*1e6:.4f}, "
      f"effective {mid['t_eff']*1e6:.4f} us")
print(f"window surface potentials {mid['psi'][0]:.4f}, {mid['psi'][1]:.4f} V")
print(f"dV_G/dpsi at window edges {mid['s'][0]:.3f}, {mid['s'][1]:.3f}")
print(f"slope shift on refining both grids {100*grid_shift:.3f} %")
print(f"rise time alone: slope {rise_slope*1e12:.4f} pA")
print(f"both edges: slope {both_slope*1e12:.4f} pA, "
      f"{both_slope/mid['slope']:.3f} times fall alone")
print(f"fixed dwells: slope {dwell_slope*1e12:.4f} pA, "
      f"{dwell_slope/mid['slope']:.3f} times fixed period")
print(f"fixed window, tenfold cross-section error: shift {kT*np.log(10):.4f} eV")
print(f"fixed window, cross-section rising tenfold per 0.2 eV: beta {beta:.3f}, "
      f"D ratio {sigma_ratio:.3f}")
print(f"oxide field: high {field_high/1e6:.2f}, low {field_low/1e6:.2f} MV/cm")
print(f"rough tunnel inputs: {barrier} eV, mass {tunnel_mass} m_e, "
      f"attempt {attempt:.0e} /s")
print(f"tunnel current estimate {tunnel*1e12:.1e} pA")
print(f"channel transit {transit*1e9:.3f} ns at {mobility:.0f} cm2/Vs (rough)")
print(f"electron density / N_c at window start {n_start/n_c:.1e}")
print(f"voltage shift from pumped traps alone {trap_shift*1e3:.2f} mV")
print(f"5 K temperature error changes kT by {100*5/temperature:.2f} %")
print("all good")
```

Printed output:

```
temperature 300 K; kT 0.02585 eV
oxide 5.0 nm; gate 10 x 1 um
doping 3.0e+17 cm^-3; n_i 1.0e+10 cm^-3 (rough)
cross-section 1.0e-15 cm^2; v_th 1.0e+07 cm/s (rough)
gate levels 1.50, -2.00 V; swing 3.50 V
flat band -1.000 V; threshold 0.321 V; alpha 0.3775
frequency 100 kHz; period 10.0 us
high dwell 4.0 us; rise time 1.0 us
assumed midgap density 2.00e+10 cm^-2 eV^-1
ideal weight area / kT 1.000000
ideal boundary 0.2633 eV; weight mean 0.2484 eV
ideal weight standard deviation 0.0332 eV
-- fall time 0.3 us: current 25.063 pA
   dI/dln(fall time) -2.2123 pA
   simple boundary 0.2944 eV above midgap
   probe energy: formula 0.2858, kinetics 0.2856 eV
   factor R: formula 0.9176, kinetics 0.9227
   D simple 5.341e+10, input at boundary 5.951e+10 cm^-2 eV^-1
   D corrected 5.821e+10, input at probe 5.757e+10 cm^-2 eV^-1
-- fall time 1.0 us: current 22.547 pA
   dI/dln(fall time) -1.9690 pA
   simple boundary 0.2633 eV above midgap
   probe energy: formula 0.2571, kinetics 0.2570 eV
   factor R: formula 0.9149, kinetics 0.9183
   D simple 4.754e+10, input at boundary 5.271e+10 cm^-2 eV^-1
   D corrected 5.196e+10, input at probe 5.143e+10 cm^-2 eV^-1
-- fall time 3.0 us: current 20.498 pA
   dI/dln(fall time) -1.7640 pA
   simple boundary 0.2349 eV above midgap
   probe energy: formula 0.2310, kinetics 0.2310 eV
   factor R: formula 0.9102, kinetics 0.9127
   D simple 4.259e+10, input at boundary 4.705e+10 cm^-2 eV^-1
   D corrected 4.679e+10, input at probe 4.632e+10 cm^-2 eV^-1
the next lines are for the 1 us fall time
D corrected in atomic units 3.959e-05
emission time: simple 0.3775, effective 0.2696 us
window surface potentials 0.8039, 0.0958 V
dV_G/dpsi at window edges 1.268, 1.839
slope shift on refining both grids 0.000 %
rise time alone: slope -1.1870 pA
both edges: slope -3.1561 pA, 1.603 times fall alone
fixed dwells: slope -4.2248 pA, 2.146 times fixed period
fixed window, tenfold cross-section error: shift 0.0595 eV
fixed window, cross-section rising tenfold per 0.2 eV: beta 0.298, D ratio 0.771
oxide field: high 2.92, low 1.74 MV/cm
rough tunnel inputs: 3.1 eV, mass 0.5 m_e, attempt 1e+14 /s
tunnel current estimate 6.1e-12 pA
channel transit 0.131 ns at 300 cm2/Vs (rough)
electron density / N_c at window start 3.8e-04
voltage shift from pumped traps alone 3.26 mV
5 K temperature error changes kT by 1.67 %
all good
```
